# Zero dilatation outside a strained quantum dot is not zero strain

**Q.** I model a buried quantum dot as an inclusion that wants to be larger than its hole, equally in all directions, in an isotropic matrix with the same elastic constants. The dilatation outside comes out as zero. I conclude that the matrix is unstrained, so nothing at 10 nm can feel the dot.

**A.** The first statement holds under conditions; the second does not follow from it. Dilatation is the trace of the strain tensor, and a tensor can have zero trace without being zero. How did you get the zero?

**Q.** I remember it rather than derive it.

**A.** Then let us derive it. Take an infinite linear medium with bulk modulus $K$, shear modulus $\mu$ and Poisson ratio $\nu$. The dot fills a region $\Omega$ of volume $V$ and, if free, would have strain $\varepsilon_0\delta_{ij}$. Let $\chi=1$ in $\Omega$ and 0 elsewhere. I measure the total strain $\varepsilon_{ij}=\tfrac12(\partial_iu_j+\partial_ju_i)$ from the unstrained matrix lattice. Stress comes from the strain in excess of the free one:

$$\sigma_{ij}=(K-\tfrac23\mu)\,\varepsilon_{kk}\delta_{ij}+2\mu\varepsilon_{ij}-3K\varepsilon_0\chi\,\delta_{ij}.$$

Equilibrium, $\partial_j\sigma_{ij}=0$, gives

$$(K+\tfrac13\mu)\,\partial_i(\nabla\!\cdot\mathbf u)+\mu\nabla^2u_i=3K\varepsilon_0\,\partial_i\chi .$$

The source is a gradient, so try $\mathbf u=\nabla\psi$. Both terms on the left become gradients of $\nabla^2\psi$:

$$(K+\tfrac43\mu)\,\partial_i\nabla^2\psi=3K\varepsilon_0\,\partial_i\chi .$$

Integrate, with no constant because the strain must vanish at infinity:

$$\nabla^2\psi=\Lambda\chi,\qquad \Lambda=\frac{3K\varepsilon_0}{K+\frac43\mu}=\varepsilon_0\frac{1+\nu}{1-\nu}.$$

The last form uses $3K=2\mu(1+\nu)/(1-2\nu)$ and hence $K+\frac43\mu=2\mu(1-\nu)/(1-2\nu)$. The decaying solution is

$$\psi=-\frac{\Lambda}{4\pi}\int_\Omega\frac{dV'}{|\mathbf x-\mathbf x'|},\qquad \varepsilon_{ij}=\partial_i\partial_j\psi,\qquad \varepsilon_{kk}=\Lambda\chi .$$

So the dilatation is $\Lambda$ inside and zero outside, whatever the shape of $\Omega$.

**Q.** That is my zero. Why can't the other components vanish too?

**A.** Surround the dot with a closed surface. By the divergence theorem,

$$\oint\mathbf u\cdot d\mathbf S=\int\varepsilon_{kk}\,dV=\Lambda V\neq0 .$$

If all strain vanished in the surrounding matrix, $\mathbf u$ there would be a rigid motion $\mathbf a+\boldsymbol\omega\times\mathbf x$. That has zero divergence everywhere, hence zero flux, which is a contradiction.

For a sphere of radius $R$, symmetry and the flux give the whole field. From $4\pi r^2u_r=\Lambda\,\frac43\pi R^3$,

$$u_r=\frac{\Lambda R^3}{3r^2},\qquad \varepsilon_{rr}=\frac{du_r}{dr}=-\frac{2\Lambda R^3}{3r^3},\qquad \varepsilon_{\theta\theta}=\varepsilon_{\phi\phi}=\frac{u_r}{r}=\frac{\Lambda R^3}{3r^3}.$$

For $\varepsilon_0>0$, each matrix element is squeezed radially and stretched tangentially at constant volume, to first order in strain. For another shape, replace the integral by $V/r$ far away. With $\mathbf n=\mathbf x/r$ and $\partial_i\partial_j(1/r)=(3n_in_j-\delta_{ij})/r^3$,

$$\varepsilon_{ij}\to\frac{\Lambda V}{4\pi r^3}(\delta_{ij}-3n_in_j).$$

**Q.** Is there any matrix region where my conclusion would be right?

**A.** Yes, in the hollow of a spherical shell. Inside a full sphere $\psi=\Lambda r^2/6+\text{const}$, so the strain is $\frac13\Lambda\delta_{ij}$ for any radius. A spherical shell is a large sphere minus a smaller concentric one, and in its matrix-filled hollow the two strains cancel. Being enclosed is not enough: in the hollow of a cubic shell they do not cancel in general. The flux argument does not apply there, because a surface in the hollow encloses no misfitting material.

**Q.** How large is the strain outside an ordinary dot?

**A.** Take rough values in the regime of InAs in GaAs: $\varepsilon_0=7\%$, $R=4$ nm, and cubic constants $C_{11},C_{12},C_{44}=120,54,60$ GPa. Their Voigt averages are

$$K=\frac{C_{11}+2C_{12}}3=76.0\ \text{GPa},\qquad \mu=\frac{C_{11}-C_{12}+3C_{44}}5=49.2\ \text{GPa},$$

so $\nu=0.234$ and $\Lambda=7\%\times1.234/0.766=11.3\%$. Just outside the dot, the tangential strain is $\Lambda/3=3.76\%$ and the radial strain is $-7.51\%$. At $d=10$ nm above the centre, the factor $(4/10)^3=0.064$ leaves

$$\varepsilon_{xx}=\varepsilon_{yy}=0.240\%,\qquad \varepsilon_{zz}=-0.481\%.$$

**Q.** Surely the elastic energy sits mostly in the squeezed dot.

**A.** Compute both parts. Outside, the trace is zero, so the energy density is

$$\mu\varepsilon_{ij}\varepsilon_{ij}=\mu(\varepsilon_{rr}^2+2\varepsilon_{\theta\theta}^2)=\tfrac23\mu\Lambda^2R^6/r^6,$$

$$W_{\rm out}=\tfrac23\mu\Lambda^2R^6\,4\pi\int_R^\infty\frac{dr}{r^4}=\tfrac23\mu\Lambda^2V .$$

Inside, the elastic dilatation is $\Lambda-3\varepsilon_0$. The definition of $\Lambda$ gives $K(\Lambda-3\varepsilon_0)=-\frac43\mu\Lambda$, so

$$W_{\rm in}=\tfrac12K(\Lambda-3\varepsilon_0)^2V=\tfrac23\mu\Lambda(3\varepsilon_0-\Lambda)V .$$

The sum is $W=2\mu\Lambda\varepsilon_0V$, and the matrix holds the fraction

$$\frac{W_{\rm out}}W=\frac{\Lambda}{3\varepsilon_0}=\frac{1+\nu}{3(1-\nu)}.$$

With $V=268$ nm³, $W$ is about 1.30 keV, and 54% of it is shear energy in the matrix you called unstrained.

**Q.** Then this strain must pull the next dot into line above the first. Is that why dots stack?

**A.** Not within this bulk model. Let $\varepsilon^*_{ij}$ be the free strain of both dots together. The energy is $\frac12\int\sigma_{ij}(\varepsilon_{ij}-\varepsilon^*_{ij})dV$. Integration by parts, with $\partial_j\sigma_{ij}=0$ and decaying fields, removes $\int\sigma_{ij}\varepsilon_{ij}dV$. Hence $W=-\frac12\int\sigma_{ij}\varepsilon^*_{ij}dV$, and the cross terms are

$$W_{12}=-\tfrac12\varepsilon_0\int_{\Omega_2}\sigma^{(1)}_{kk}dV-\tfrac12\varepsilon_0\int_{\Omega_1}\sigma^{(2)}_{kk}dV=0,$$

since outside its own dot each field has $\sigma_{kk}=3K\varepsilon_{kk}=0$. Here the vanishing trace does matter: a purely dilational dot does not couple to pure distortion.

**Q.** So what could favour stacking?

**A.** One candidate is the free surface on which the next layer grows. Put it at $z=0$, with the material at $z>0$ and the dot centre at depth $d$. Let $R_1$ be the distance from the centre, $R_2$ the distance from its mirror point, $q=1/R_2$ and $S=\Lambda R^3/3$. The field outside the dot is

$$\frac{\mathbf u}{S}=-\nabla\frac1{R_1}-(3-4\nu)\nabla q-2z\nabla\partial_zq+2(3-4\nu)\hat{\mathbf z}\,\partial_zq .$$

The first term is the bulk field. The rest must satisfy $(1-2\nu)\nabla^2\mathbf u+\nabla(\nabla\cdot\mathbf u)=0$. Since $q$ is harmonic in the material and $\nabla^2(zf)=z\nabla^2f+2\partial_zf$, these terms give

$$\nabla^2\mathbf u/S=-4\nabla\partial_z^2q,\qquad \nabla\cdot\mathbf u/S=[-2+2(3-4\nu)]\partial_z^2q=4(1-2\nu)\partial_z^2q,$$

and the two contributions cancel.

At $z=0$, $1/R_1$ equals $q$, its $z$-derivative is $-\partial_zq$, and its second $z$-derivative is $\partial_z^2q$. The shear traction is proportional to

$$[2-2(3-4\nu)-2+2(3-4\nu)]\,\partial_x\partial_zq=0,$$

and likewise for $y$. For the normal traction,

$$\partial_zu_z/S=[-1-(3-4\nu)-2+2(3-4\nu)]\partial_z^2q=-4\nu\,\partial_z^2q,$$

so $\sigma_{zz}\propto(1-2\nu)\partial_zu_z+\nu\nabla\cdot\mathbf u=0$. The surface is free, as required.

There, $u_x=S[1+(3-4\nu)]x/R_1^3$. Differentiating at the point above the dot,

$$\varepsilon_{xx}=4(1-\nu)\frac S{d^3}=3.065\times0.2405\%=0.737\%,$$

against $S/d^3$ in the bulk. The condition $\sigma_{zz}=0$ means $\varepsilon_{zz}=-\frac{\nu}{1-\nu}(\varepsilon_{xx}+\varepsilon_{yy})$, so

$$\varepsilon_{kk}=\frac{1-2\nu}{1-\nu}\,2\varepsilon_{xx}=1.02\%.$$

The dilatation outside is no longer zero. In this isotropic model, new dot material above the buried dot meets an in-plane misfit of about $7-0.74=6.26\%$. If misfit energy decides where it settles, that site is favoured over a distant one.

**Q.** Suppose the surface is far away again. With zero dilatation, do the band edges at 10 nm stay put?

**A.** The shift proportional to dilatation vanishes, but distortion splits the valence edge. For the $J=3/2$ states on the vertical axis, in electron energy,

$$H=-b\sum_i\left(J_i^2-\tfrac54\right)\varepsilon_{ii}=-b(\varepsilon_{zz}-\varepsilon_{xx})\left(J_z^2-\tfrac54\right),$$

where I used $\varepsilon_{xx}=\varepsilon_{yy}$ and $J_x^2+J_y^2=\frac{15}4-J_z^2$. The last bracket is $+1$ for heavy holes and $-1$ for light holes. With $b=-2$ eV,

$$\Delta E=2|b||\varepsilon_{zz}-\varepsilon_{xx}|=4\ \text{eV}\times0.721\%\approx29\ \text{meV},$$

with the light-hole edge on top. Including the split-off band, 0.34 eV below, by diagonalizing the six-state Hamiltonian gives 30 meV.

This is a splitting of local edges, not of bound levels. A $1/r^3$ field changes over a length $d/3$, and $\hbar^2/2mL^2$ with $L=d/3$ and a light-hole mass along [001] of 0.09 electron masses is 38 meV, larger than the splitting.

**Q.** How far should I trust these numbers for a real InAs dot in GaAs?

**A.** As orders of magnitude. Even with the surface far away, your zero depends on isotropy, and GaAs is cubic. I kept the sphere, the misfit and matched constants, but solved equilibrium by a Fourier integral with the cubic constants. At 10 nm along [001], $\varepsilon_{xx}$ stays at 0.242%, but $\varepsilon_{zz}$ falls in size from 0.481% to 0.269%. The dilatation becomes 0.215%, nearly as large as $\varepsilon_{xx}$. With a conduction-band deformation potential of $-7$ eV, it shifts that edge by $-15$ meV. The hole splitting drops to $4\ \text{eV}\times0.512\%\approx20$ meV. Cubic anisotropy also lets two buried dots interact without a surface, attracting along [001] and repelling along [111]. It changes the surface result too: on a (001) surface the mean in-plane strain directly above this dot falls from 0.74% to about 0.52%, and its maximum moves off the axis, by about 2.5 nm toward $\langle110\rangle$ at this depth and further for a deeper dot. The isotropic stacking argument therefore does not fix where the next dot sits in GaAs.

A real dot can also be flatter than a sphere. It can be alloyed with the matrix too, which lowers $\varepsilon_0$; in this model the strain falls in proportion. For an isotropic cuboid of equal volume, $10\times10\times2.68$ nm, numerical integration of the misfit forces over its faces gives $\varepsilon_{zz}=-0.320\%$ at the same point. A softer spherical dot, with bulk modulus $K'=58$ GPa, has inner strain $e$ fixed by $3K'(e-\varepsilon_0)=-4\mu e$. This lowers the outside strain by 13% but keeps its trace zero, because $u_r$ still varies as $1/r^2$.

Linear elasticity is strained at the interface. The shear stress there is $\mu|\varepsilon_{rr}-\varepsilon_{\theta\theta}|=\mu\Lambda=5.5$ GPa, or 0.71 of the crude ideal strength $\mu/2\pi$. Taking the linear strains as finite stretches, the volume change $(1-2s)(1+s)^2-1$ with $s=\Lambda/3$ is $-0.43\%$ rather than zero. That only sizes the second-order terms; the true value, and even its sign, depends on the nonlinear elastic constants.

Piezoelectricity is missing too. Along [111] at 10 nm, each shear component of the isotropic field has size $S/d^3$. With $e_{14}=0.16$ C/m² and relative permittivity 13, the estimate $P/\epsilon_0\epsilon_r$, where $P=\sqrt3\,(2e_{14}S/d^3)$, is 0.12 MV/cm. That is 46 meV across 4 nm, the same order as the hole splitting. It is only a scale: solving Poisson's equation for this isotropic strain gives 0.08 MV/cm at that point, and the potential varies as $xyz$, so it vanishes on the [001] axis where the splitting was computed.

**Q.** Then I should say that the isotropic matrix keeps its volume but changes its shape.

**A.** Yes, to first order in strain, with matched constants and no nearby surface. The shape change dies away as $1/r^3$; it does not stop at the dot's boundary.
